\section*{Operation counts for phonons: monochromatic DFPT against displaced supercells}

\section{The symmetry argument}

A crystal has $N$ atoms per primitive cell, and its phonons are wanted on a grid of $n\times n\times n$ wavevectors $\mathbf q$. Put $M=n^3$. Lattice translations fix the form of both operation counts.

In density functional perturbation theory (DFPT) the atoms are displaced in a wave of one wavevector $\mathbf q$. To first order, a translation-invariant system responds at that same $\mathbf q$. After the phase $e^{i\mathbf q\cdot\mathbf r}$ is taken out, the unknown functions have the period of the primitive cell, so each $\mathbf q$ is a problem of primitive-cell size. The work is proportional to the number of wavevectors, $M$.

In the finite-displacement method one atom is moved in a supercell of $M$ primitive cells. This displacement contains all $M$ wavevectors at once, so fewer calculations are needed, but each has $MN$ atoms.

Now estimate one calculation with $X$ atoms. At fixed plane-wave cutoff, the numbers of occupied orbitals and of plane waves are both proportional to $X$. Keeping the orbitals orthogonal requires overlaps between all pairs, each a sum over plane waves, which costs $X\cdot X\cdot X=X^3$ per electronic $\mathbf k$-point. Let the primitive cell need $N_k=n_k^3$ such points. The Brillouin zone of the supercell is $M$ times smaller, so equal sampling density needs $N_k/M$ points there. With $3N$ perturbations or displacements,
\begin{align}
W_{\rm DFPT}&\sim M\cdot 3N\cdot N_k\cdot N^3\propto n^3N^4,\\
W_{\rm SC}&\sim 3N\cdot\frac{N_k}{M}\cdot(MN)^3\propto n^6N^4 ,
\end{align}
at fixed $N_k$. DFPT appears to win by a factor $n^3$. The estimate assumes that orthogonalization dominates in both cells. In small cells the fast Fourier transforms (FFTs) dominate, and the conclusion changes.

\section{Assumptions}

The crystal is an insulator with time-reversal symmetry and doubly occupied orbitals, treated with a semilocal functional, plane waves and iterative solvers. The $\mathbf k$-grid contains $\Gamma$, and $n$ divides $n_k$, so that $\mathbf k+\mathbf q$ is again a grid point. The supercell is the diagonal $n\times n\times n$ one. The number of solver iterations is taken to be independent of cell size.

Savings from point symmetry and from time reversal (the pairing of $\mathbf k$ with $-\mathbf k$ and of $\mathbf q$ with $-\mathbf q$, which need not benefit both methods equally), the unperturbed ground state, the ion--ion sum, the long-range fields of polar crystals at $\mathbf q\to0$, and work done once per displacement, such as evaluating forces, are not counted.

\section{Why one wavevector needs one cell}

Let $\mathbf R_l$ be the lattice vectors and $V_s(\mathbf r-\mathbf R_l)$ the potential of atom $s$ in cell $l$. Displace these atoms along one Cartesian direction by $\tau e^{i\mathbf q\cdot\mathbf R_l}$. Complex displacements are allowed because the first-order response is linear. With $V_s'$ the derivative of $V_s$ with respect to the atomic position, the potential changes per unit $\tau$ by
\begin{align}
\Delta V(\mathbf r)&=\sum_l e^{i\mathbf q\cdot\mathbf R_l}V_s'(\mathbf r-\mathbf R_l)
=e^{i\mathbf q\cdot\mathbf r}w_{\mathbf q}(\mathbf r),\\
w_{\mathbf q}(\mathbf r)&=\sum_l e^{-i\mathbf q\cdot(\mathbf r-\mathbf R_l)}V_s'(\mathbf r-\mathbf R_l).
\end{align}
Shifting $\mathbf r$ by a lattice vector only relabels $l$, so $w_{\mathbf q}$ is cell-periodic.

The orbital $\psi_{v\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{v\mathbf k}$ obeys the first-order equation
\begin{equation}
(H-\varepsilon_{v\mathbf k})\Delta\psi_{v\mathbf k}=-(\Delta v-\Delta\varepsilon_{v\mathbf k})\psi_{v\mathbf k},
\end{equation}
where $\Delta v$ is the self-consistent change of potential. Apply the projector $P_c$ onto empty states. It commutes with $H$ and annihilates $\psi_{v\mathbf k}$, so the term in $\Delta\varepsilon$ disappears.

The occupied part of $\Delta\psi$ can be dropped because it does not change the density. To see this for a real perturbation, number all occupied orbitals by $v$ and write this part as $\sum_{v'}c_{v'v}\psi_{v'}$. Orthonormality to first order gives $c_{v'v}+c_{vv'}^*=0$, and the contribution to the density is proportional to
\begin{equation}
\sum_{vv'}\psi_v^*\psi_{v'}\left(c_{v'v}+c_{vv'}^*\right)=0 .
\end{equation}
Linearity extends this to complex perturbations.

Assume for the moment that $\Delta v=e^{i\mathbf q\cdot\mathbf r}\Delta v_{\mathbf q}$ with $\Delta v_{\mathbf q}$ periodic. The right-hand side then has crystal momentum $\mathbf k+\mathbf q$, and so has the solution, $\Delta\psi=e^{i(\mathbf k+\mathbf q)\cdot\mathbf r}\Delta u$. Cancelling the phase gives the Sternheimer equation
\begin{equation}
(H_{\mathbf k+\mathbf q}-\varepsilon_{v\mathbf k})\Delta u_{v\mathbf k}
=-P_c^{\mathbf k+\mathbf q}\,\Delta v_{\mathbf q}\,u_{v\mathbf k},
\label{eq:st}
\end{equation}
in which every function is periodic in the primitive cell.

The density response for a complex perturbation is $2\sum_v\{\psi_v^*\Delta\psi_v[\Delta v]+\psi_v(\Delta\psi_v[\Delta v^*])^*\}$, the factor 2 being for spin. By time reversal the conjugated orbitals form the same occupied set. The response of $\psi_v^*$ to $\Delta v$ is $(\Delta\psi_v[\Delta v^*])^*$, so the second sum equals the first. With $u$ normalized to one in the cell,
\begin{equation}
\Delta n=e^{i\mathbf q\cdot\mathbf r}\Delta n_{\mathbf q},\qquad
\Delta n_{\mathbf q}=\frac{4}{N_k}\sum_{v\mathbf k}u_{v\mathbf k}^*\Delta u_{v\mathbf k}.
\end{equation}
The Hartree and exchange--correlation kernels of the unperturbed crystal are invariant under lattice translations. They therefore turn this $\Delta n$ into a potential of the same form, which confirms the assumption about $\Delta v$ through the whole self-consistency cycle. One wavevector thus costs $3N$ self-consistent solutions in one cell, each with $N_k$ values of $\mathbf k$.

\section{Why the supercell moves the atoms of one cell}

Let $\Phi_{sl,s'l'}=-\partial F_{sl}/\partial u_{s'l'}$ be the force constants, with Cartesian indices absorbed in $s$ and $s'$. A displacement wave $\tau e^{i\mathbf q\cdot\mathbf R_{l'}}$ of the atoms $s'$ gives the force $-\tau C_{ss'}(\mathbf q)$ on atom $s$ in cell $0$, where
\begin{equation}
C_{ss'}(\mathbf q)=\sum_{l'}\Phi_{s0,s'l'}e^{i\mathbf q\cdot\mathbf R_{l'}}
=\sum_l\Phi_{sl,s'0}e^{-i\mathbf q\cdot\mathbf R_l}.
\label{eq:c}
\end{equation}
The second form follows by translating both atoms by $-\mathbf R_{l'}$ and setting $\mathbf R_l=-\mathbf R_{l'}$. It requires displacements in cell $0$ alone, $3N$ in number.

In a supercell the displaced atom is repeated periodically, so the measured forces contain sums of $\Phi$ over supercell images. For $\mathbf q$ on the $n\times n\times n$ grid, $e^{-i\mathbf q\cdot\mathbf L}=1$ for every supercell translation $\mathbf L$. All images then carry the phase that equation~\eqref{eq:c} requires, and the sum is not spoiled by the periodic repetition. With central differences, each displacement is made with both signs. The number of signs is called $s_\pm$ below, and the remaining error of $\Phi$ is quadratic in the displacement.

Both methods therefore give the same matrix at the same $\mathbf q$, and the comparison of costs is between equivalent results.

\section{The cost of one update}

Let $\Omega$ be the volume per atom, $b$ the number of occupied bands per atom and $k_c$ the cutoff wavevector. A cell of $X$ atoms has reciprocal-lattice points of density $X\Omega/(2\pi)^3$. The plane waves fill a sphere of radius $k_c$. The density has components up to $2k_c$, so its FFT grid covers a cube of edge $4k_c$. The numbers of plane waves and grid points per atom are
\begin{align}
p&=\frac{\Omega}{(2\pi)^3}\,\frac{4\pi k_c^3}{3}=\frac{\Omega k_c^3}{6\pi^2},\\
\gamma&=\frac{\Omega(4k_c)^3}{(2\pi)^3}.
\end{align}

Define one update of an orbital as one application of the Hamiltonian and one projection against the occupied orbitals. The local potential is applied on the real-space grid, which takes one FFT in each direction. A complex FFT of $P$ points is counted as $5P\log_2P$ real operations, so the pair costs $10\gamma X\log_2(\gamma X)$. The projection forms $bX$ overlaps of length $pX$ and then recombines $bX$ orbitals of the same length. With 8 real operations per complex multiply-and-add this is $2\cdot8\cdot bX\cdot pX$. Products that are merely linear in $X$ are dropped.

There are $bX$ orbitals at each $\mathbf k$-point, hence
\begin{align}
w(X)&=bX\left[10\gamma X\log_2(\gamma X)+16\,bp\,X^2\right]\notag\\
&=bX^2\left[a(X)+cX\right],\\
a(X)&=10\gamma\log_2(\gamma X),\qquad c=16\,bp .
\end{align}
The term in $a$ is the FFT work and the term in $c$ the projection work. Nonlocal pseudopotentials applied in reciprocal space also need a number of overlaps proportional to $X$ for each orbital. They would enlarge $c$ without changing the powers.

\section{Totals and their ratio}

Let each perturbation or displacement take $I$ updates of every orbital. Then
\begin{align}
W_{\rm DFPT}&=M\cdot3N\cdot N_k\,I\,w(N)\notag\\
&=3bIN_k\,M N^3\left[a(N)+cN\right],\label{eq:wd}\\
W_{\rm SC}&=3N\cdot s_\pm\cdot\frac{N_k}{M}\,I\,w(MN)\notag\\
&=3N s_\pm\frac{N_k}{M}\,I\,bM^2N^2\left[a(MN)+cMN\right]\notag\\
&=3bIN_k\,s_\pm M N^3\left[a(MN)+cMN\right].\label{eq:ws}
\end{align}
The prefactors cancel in the ratio:
\begin{equation}
\frac{W_{\rm SC}}{W_{\rm DFPT}}=s_\pm\,\frac{a(MN)+cMN}{a(N)+cN}.
\label{eq:ratio}
\end{equation}

Three regimes follow.

\emph{FFT work dominates in both cells.} Both totals grow as $MN^3=n^3N^3$, apart from logarithms, and the ratio is $s_\pm\log(\gamma MN)/\log(\gamma N)$. The larger cell has no power-law penalty: the FFT work for all orbitals grows as $M^2$, one factor $M$ is removed by $\mathbf k$-point folding, and the other matches the $M$ separate wavevectors of DFPT.

\emph{Projection dominates in the supercell but not in the primitive cell.} The supercell work grows as $n^6N^4$ and the DFPT work as $n^3N^3$, up to a logarithm. The ratio is
\begin{equation}
\frac{W_{\rm SC}}{W_{\rm DFPT}}\simeq s_\pm M f,\qquad f=\frac{cN}{a(N)+cN}.
\label{eq:f}
\end{equation}
It grows as $n^3$, but is reduced by $f$, the projection share of the work in the primitive cell.

\emph{Projection dominates in both cells.} Then $f\to1$, and the first estimate is recovered: $n^3N^4$ against $n^6N^4$, with ratio $s_\pm n^3$.

The value $s_\pm n^3$ is an upper bound on equation~\eqref{eq:ratio}. Indeed $\log_2(\gamma MN)=\log_2M+\log_2(\gamma N)\le M\log_2(\gamma N)$ whenever $\log_2M\le(M-1)\log_2(\gamma N)$, which holds for $\gamma N\ge2$. So $a(MN)\le Ma(N)$, and the numerator is at most $M$ times the denominator.

\subsection*{Other conventions for the sampling}

If the density of $\mathbf k$-points is fixed while $N$ changes, then $N_k\propto1/N$, and both totals lose one power of $N$.

A supercell scaling of $n^9$ arises when one $\mathbf k$-point is used for every $n$. Replacing $N_k/M$ by 1 gives
\begin{equation}
W_{\rm SC}^{\Gamma}=3Ns_\pm I\,w(MN)\;\to\;3s_\pm Ibc\,M^3N^4\propto n^9N^4
\end{equation}
in the projection regime. One point in the supercell samples the zone like $M$ points in the primitive cell, so this sampling becomes finer as $n$ grows. Giving DFPT the same sampling means $N_k=M$, and its projection work becomes $n^6N^4$. Setting $n^9$ against $n^3$ therefore compares different samplings; at equal sampling the ratio is again that of equation~\eqref{eq:ratio}, which within this count is bounded by $s_\pm n^3$.

\section{A worked estimate}

Take round model parameters: $\Omega=150$~bohr$^3$, $b=2$, a cutoff of 15~hartree, $n_k=8$, $I=100$ and $s_\pm=2$. In atomic units $k_c=\sqrt{2\cdot15}=5.48$~bohr$^{-1}$, which gives $p=416.2$ and $\gamma=6359$. Hence $c=16\cdot2\cdot416.2=1.33\times10^4$ operations. Projection and FFT work are equal when $a(X)=cX$, at $X\simeq91$ atoms.

Consider $N=2$ and $n=4$, a supercell of 128 atoms with 256 occupied orbitals. Enumerating the plane waves of a cubic cell gives 52971 of them, and a usable FFT grid has 884736 points. Per orbital update,
\begin{align}
\text{FFT:}\quad&10\cdot884736\cdot19.75=1.75\times10^8,\\
\text{projection:}\quad&16\cdot256\cdot52971=2.17\times10^8 .
\end{align}
There are $8^3/4^3=8$ supercell $\mathbf k$-points, and the number of orbital updates is $6\cdot2\cdot8\cdot100\cdot256=2.46\times10^6$. The total is
\begin{equation}
W_{\rm SC}=2.46\times10^6\cdot3.92\times10^8=9.6\times10^{14}
\end{equation}
operations.

For DFPT the number of orbital updates is $6\cdot64\cdot512\cdot100\cdot4=7.86\times10^7$. The smooth formula gives $\gamma N=12718$ grid points and $1.79\times10^6$ operations per update, or $1.4\times10^{14}$ in all. The enumerated total is $1.5\times10^{14}$. Most of the difference comes from the FFT grid: the cell edge is $300^{1/3}=6.69$~bohr, the largest index is $\lfloor2k_c\cdot6.69/2\pi\rfloor=11$, and the required 23 points per edge are rounded up to 24, giving $24^3=13824$.

The enumerated results are as follows.
\begin{center}
\begin{tabular}{cccccc}
$N$ & $n$ & $W_{\rm DFPT}$ & $W_{\rm SC}$ & ratio & $2n^3$\\
2 & 2 & $1.9\times10^{13}$ & $5.4\times10^{13}$ & 2.8 & 16\\
2 & 4 & $1.5\times10^{14}$ & $9.6\times10^{14}$ & 6.3 & 128\\
2 & 8 & $1.2\times10^{15}$ & $3.8\times10^{16}$ & 31 & 1024\\
16 & 2 & $1.4\times10^{16}$ & $6.2\times10^{16}$ & 4.5 & 16\\
16 & 4 & $1.1\times10^{17}$ & $2.4\times10^{18}$ & 22 & 128
\end{tabular}
\end{center}

For $N=2$ and $n=8$, projection makes up 90\% of the supercell work, yet the ratio is 31 rather than 1024. The primitive cell explains this. There $cN=2.7\times10^4$ and $a(N)=8.7\times10^5$, so $f=0.03$. Equation~\eqref{eq:f} gives $1024\cdot0.03\simeq31$; the full formula, which keeps the supercell FFTs, gives 34. That the cruder estimate coincides with the tabulated 31 is an accident of two errors of about 10\% that cancel. Equation~\eqref{eq:f} is low because it omits the supercell FFTs. The enumerated ratio is low because a primitive-cell update costs $1.54\times10^{14}/7.86\times10^7=1.96\times10^6$ operations instead of the smooth $1.79\times10^6$, mainly through the rounded-up grid; this factor 1.1 reduces 34 to 31. A large supercell is thus not enough to reach $s_\pm n^3$: the primitive cell must also lie well above the turnover at 91 atoms.

The effective powers lie between the limits. For $N=2$, doubling $n$ from 2 to 4 multiplies the supercell work by 18, an exponent of 4.2. Doubling it again multiplies the work by 40, an exponent of 5.3 on the way to 6. The DFPT work grows eightfold each time. Going from $N=2$ to $N=16$ at $n=2$ raises the DFPT work with an effective exponent of 3.2 and the supercell work with 3.4, both between 3 and 4.

\section{Comparison with executed calculations}

The numerical check solves a self-consistent one-dimensional crystal of Gaussian wells by both methods and tallies the FFTs and the matrix products with the orbitals that they execute. The diagonalizations of the unperturbed crystal are not counted. Nor are the factorization and inversion of the overlap matrix in the supercell solver, which are also cubic in the cell size and would somewhat raise the supercell prefactor without changing its power. In one dimension $M=n$, so powers of $M$ are the quantities to compare. The electronic parts of $C(q)$ agree within $1.3\times10^{-8}$~hartree/bohr$^2$; one element at the zone boundary is $0.0268$~hartree/bohr$^2$. Doubling $M$ from 4 to 8 gives these exponents:
\begin{center}
\begin{tabular}{lcc}
work & measured & derived\\
projection, DFPT & 1.00 & 1\\
projection, supercell & 2.00 & 2\\
projection, one $k$-point & 2.98 & 3\\
FFT, DFPT & 1.00 & 1\\
FFT without logarithm, supercell & 1.00 & 1
\end{tabular}
\end{center}
Doubling $N$ from 2 to 4 gives 3.98 for projection and 3.00 for FFT work without the logarithm, in both methods.

The prefactors are less general than the exponents. In this model the supercell needs less projection work than DFPT at $M=2$, by a factor 0.4. Its solver uses 2 matrix products per self-consistency step and $k$-point, for each of two displacements, while the Sternheimer solver projects in every inner iteration and uses 20. Both need 10 steps on average, so the ratio should be $(4/20)M=0.2M$. The tallies give 0.4, 0.8 and 1.6 for $M=2$, 4 and 8. Equation~\eqref{eq:ratio}, which gives both methods the same $I$ and one projection per update, should accordingly be read as an estimate whose prefactor depends on the algorithms.

The constant number of steps was found for a gapped model with a contact interaction. It does not test the long-range Coulomb interaction or metals. If the iteration number of the supercell calculation grows with its size, $W_{\rm SC}$ acquires that growth as a further factor. Exact exchange couples each orbital to the occupied orbitals at all $\mathbf k$-points. The work is then no longer the number of $\mathbf k$-points times a function $w(X)$ of the cell size, and equations~\eqref{eq:wd} and~\eqref{eq:ws} do not apply.

\section*{Computed values}
\begin{verbatim}
ONE-DIMENSIONAL TEST CRYSTAL
band gap on the k-grid, N=2: 0.574 hartree
M=2: supercell dense 8.294e+05, FFT 1.458e+07 operations; mean SCF steps 10.0
M=2: DFPT      dense 2.074e+06, FFT 7.060e+06 operations; mean SCF steps 10.0
M=4: supercell dense 3.318e+06, FFT 3.439e+07 operations; mean SCF steps 10.0
M=4: DFPT      dense 4.147e+06, FFT 1.412e+07 operations; mean SCF steps 10.0
M=8: supercell dense 1.327e+07, FFT 7.922e+07 operations; mean SCF steps 10.0
M=8: DFPT      dense 8.294e+06, FFT 2.824e+07 operations; mean SCF steps 10.0
C_11 at zone boundary: supercell 0.026848, DFPT 0.026848 hartree/bohr^2
largest difference of C(q), all runs: 1.3e-08 hartree/bohr^2
Exponents from doubling M (4 to 8) or N (2 to 4):
  M, dense, DFPT: measured 1.00, derived 1
  M, dense, supercell: measured 2.00, derived 2
  M, dense, supercell with one k-point: measured 2.98, derived 3
  M, FFT, DFPT: measured 1.00, derived 1
  M, FFT without log, supercell: measured 1.00, derived 1
  N, dense, DFPT: measured 3.98, derived 4
  N, dense, supercell: measured 3.98, derived 4
  N, FFT without log, DFPT: measured 3.00, derived 3
  N, FFT without log, supercell: measured 3.00, derived 3
THREE-DIMENSIONAL ESTIMATE
volume 150 bohr^3 and 2 bands per atom, cutoff 15 hartree
k-grid side 8, updates 100, displacements per coordinate 2
formula: 416.2 plane waves and 6359 FFT points per atom
projection equals FFT work at 91 atoms in the cell
N=2, n=2: supercell has 16 atoms, 6667 plane waves, 110592 FFT points
  DFPT 1.92e+13, supercell 5.39e+13 operations; projection share 16 %
  ratio 2.81 (formula 2.84), limit 16
N=2, n=4: supercell has 128 atoms, 52971 plane waves, 884736 FFT points
  DFPT 1.54e+14, supercell 9.63e+14 operations; projection share 55 %
  ratio 6.26 (formula 6.61), limit 128
N=2, n=8: supercell has 1024 atoms, 426137 plane waves, 6751269 FFT points
  DFPT 1.23e+15, supercell 3.81e+16 operations; projection share 90 %
  ratio 30.95 (formula 33.74), limit 1024
N=16, n=2: supercell has 128 atoms, 52971 plane waves, 884736 FFT points
  DFPT 1.38e+16, supercell 6.16e+16 operations; projection share 55 %
  ratio 4.46 (formula 4.65), limit 16
N=16, n=4: supercell has 1024 atoms, 426137 plane waves, 6751269 FFT points
  DFPT 1.10e+17, supercell 2.44e+18 operations; projection share 90 %
  ratio 22.07 (formula 23.73), limit 128
\end{verbatim}
